**One third of the electrode resistance: an open-ended RC line**

The program tests the impedance \(Z=R\coth(u)/u\), \(u^2=j\omega RC\), of a capacitor with one resistive electrode, and its low-frequency series resistance \(R/3\). Here \(R\) is the total electrode resistance, \(C\) the total capacitance and \(\omega\) the angular frequency. It asserts that a discrete resistor-capacitor ladder agrees with this impedance from low to high frequency, and that the series coefficients and the power balance hold. Further assertions cover a resistive plate, dielectric loss, a tapered pillar, a tip capacitance, the mean charging delay and the screening length. For a doped SnO2 pillar with rough typical parameters, the output gives \(R=39.73\) kΩ and \(R/3=13.24\) kΩ. The series resistance falls 1% below \(R/3\) at 1.285 GHz, while dielectric loss equals \(R/3\) at 6.345 MHz. The printed leakage frequency of 1.637 kHz places the leakage conductance across the dielectric alone. Among the printed changes of geometry, the taper from 9 nm at the contact to 11 nm at the tip has the largest effect, raising the series resistance by 16%.

## Verification by program

```python
# Result under test: a uniform open-ended RC line (one resistive electrode,
# the other an equipotential) has Z = R coth(u)/u with u^2 = j*omega*R*C,
# and its low-frequency series resistance is R/3.
# R: total electrode resistance, C: total capacitance, omega: angular frequency.
# The example is a doped SnO2 pillar with rough typical parameters, SI inside.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ive

pi = np.pi
eps0, qe, hbar, me, kB = (const.epsilon_0, const.e, const.hbar,
                         const.m_e, const.k)


def line_impedance(x):
    """Z/R of the continuous line, with x = omega*R*C."""
    u = np.sqrt(1j * x)
    return 1 / (u * np.tanh(u))


def ladder_impedance(omega, resistors, capacitors, tip=0.0):
    """Combine discrete cells from the open end towards the contact."""
    y = 1j * omega * tip
    for res, cap in zip(resistors[::-1], capacitors[::-1]):
        y = y / (1 + y * res / 2) + 1j * omega * cap
        y = y / (1 + y * res / 2)
    return 1 / y


def two_rail_impedance(x, plate, opposite, cells=200):
    """Nodal solution with R = C = 1 and plate resistance 'plate'."""
    m = np.zeros((2 * cells, 2 * cells), complex)

    def link(i, j, g):
        m[i, i] += g
        m[j, j] += g
        m[i, j] -= g
        m[j, i] -= g

    for k in range(cells):
        link(k, cells + k, 1j * x / cells)
        if k < cells - 1:
            link(k, k + 1, cells)
            link(cells + k, cells + k + 1, cells / plate)
    exit_node = 2 * cells - 1 if opposite else cells
    m[exit_node, exit_node] += 2 * cells / plate
    source = np.zeros(2 * cells, complex)
    source[0] = 1
    return np.linalg.solve(m, source)[0] + 0.5 / cells


# Continuous impedance against the ladder, from low to high frequency
N = 2000
cell = np.full(N, 1 / N)
for x in (0.02, 0.5, 3.0, 30.0, 200.0):
    z_ladder = ladder_impedance(x, cell, cell)
    assert abs(z_ladder / line_impedance(x) - 1) < 1e-4
low_ratio = ladder_impedance(0.02, cell, cell).real
assert abs(low_ratio - 1 / 3) < 1e-5
high = ladder_impedance(200.0, cell, cell).real
assert abs(high * np.sqrt(400.0) - 1) < 1e-3

# Series coefficients by symbolic algebra, and their use at finite frequency
s = sp.symbols('s')
series = sp.series(s * sp.cosh(s) / sp.sinh(s), s, 0, 8).removeO()
coeff = [sp.expand(series).coeff(s, k) for k in (0, 2, 4, 6)]
assert coeff == [1, sp.Rational(1, 3), -sp.Rational(1, 45),
                 sp.Rational(2, 945)]
z_half = ladder_impedance(0.5, cell, cell)
assert abs(z_half.real - (1 / 3 - 2 * 0.25 / 945)) < 2e-5
assert abs(-1 / (0.5 * z_half.imag) - 1 / (1 + 0.25 / 45)) < 2e-5

# Dissipated power from the current profile against the ladder resistance
for x in (0.02, 3.0, 30.0):
    u = np.sqrt(1j * x)
    power = quad(lambda p: abs(np.sinh(u * (1 - p)) / np.sinh(u))**2, 0, 1)[0]
    assert abs(power / ladder_impedance(x, cell, cell).real - 1) < 1e-4

# A resistive plate contacted at the same or at the opposite end
for opposite in (False, True):
    z_two = two_rail_impedance(0.03, 0.6, opposite)
    assert abs(z_two.real - 1.6 / 3) < 1e-4

# Rough typical inputs
a, H, t = 10e-9, 1000e-9, 6e-9
kappa, kappa_e = 80.0, 10.0
n, mobility, mass = 5e26, 10e-4, 0.25 * me
bias, freq, temp = 0.5, 1e8, 358.0
tan_delta, R_access = 0.005, 30e3
leak_density = 1e-3
plate_thickness, plate_rho = 5e-9, 1e-6
temp_coeff, breakdown = 5e-4, 2e8

# Electrode resistivity and Thomas-Fermi screening
rho = 1 / (n * qe * mobility)
kF = (3 * pi**2 * n)**(1 / 3)
EF = (hbar * kF)**2 / (2 * mass)
screen = np.sqrt(2 * eps0 * kappa_e * EF / (3 * n * qe**2))


def carriers(mu):
    """Carrier density at temperature temp from the density of states."""
    dos = (2 * mass * qe / hbar**2)**1.5 / (2 * pi**2)
    kt = kB * temp / qe
    f = lambda e: np.sqrt(e) / (np.exp((e - mu) / kt) + 1)
    edges = [0, mu - 10 * kt, mu, mu + 10 * kt, mu + 35 * kt]
    return dos * sum(quad(f, lo, hi, epsabs=1e-12, epsrel=1e-10)[0]
                     for lo, hi in zip(edges[:-1], edges[1:]))


mu0, dmu = EF / qe, 0.01
assert abs(carriers(mu0) / n - 1) < 0.01
slope = (carriers(mu0 + dmu) - carriers(mu0 - dmu)) / (2 * dmu)
screen_numeric = np.sqrt(eps0 * kappa_e / (qe * slope))
assert abs(screen_numeric / screen - 1) < 0.01


def line_constants(radius, length=screen):
    """Resistance and capacitances per length at a given pillar radius."""
    r = rho / (pi * radius**2)
    cd = 2 * pi * eps0 * kappa / np.log(1 + t / radius)
    cs = 2 * pi * radius * eps0 * kappa_e / length
    return r, cd, cs, 1 / (1 / cd + 1 / cs)


r, cd, cs, c = line_constants(a)
R, Cd, Cs, C = r * H, cd * H, cs * H, c * H
omega = 2 * pi * freq
tau = R * C
x0 = omega * tau
Rs = R * line_impedance(x0).real
x_top = brentq(lambda x: 3 * line_impedance(x).real - 0.99, 0.1, 5)
f_top = x_top / (2 * pi * tau)
pos = np.linspace(0, 1, 1001)
u0 = np.sqrt(1j * x0)
profile = np.sinh(u0 * (1 - pos)) / np.sinh(u0)
profile_error = np.max(abs(profile - (1 - pos)))

# Dielectric loss in the distributed line, and the leakage limit
C_lossy = 1 / (1 / (Cd * (1 - 1j * tan_delta)) + 1 / Cs)
R_lossy = ladder_impedance(omega, R * cell, C_lossy * cell).real
R_loss = tan_delta / (omega * Cd)
assert abs(R_lossy / (R / 3 + R_loss) - 1) < 1e-3
f_loss = 3 * tan_delta / (2 * pi * R * Cd)
leak_current = leak_density * 2 * pi * a * H
G = leak_current / bias
f_leak = np.sqrt(3 * G / R) / (2 * pi * Cd)
leak_real = (1 / (G + 2j * pi * f_leak * Cd)).real
assert abs(leak_real / (R / 3) - 1) < 0.01

# Mean delay of stored charge after a voltage step, from decay modes
M = 200


def mean_delay(access):
    """Time integral of the missing charge fraction, with R = C = 1."""
    k = np.diag(np.full(M, 2.0 * M))
    k -= M * (np.eye(M, k=1) + np.eye(M, k=-1))
    k[-1, -1] = M
    k[0, 0] = M + 1 / (access + 0.5 / M)
    rates, modes = np.linalg.eigh(M * k)
    weights = modes.sum(axis=0)**2 / M
    missing = lambda time: np.sum(weights * np.exp(-rates * time))
    edges = [0, 1e-4, 1e-3, 1e-2, 0.1, 1, 10, 60]
    return sum(quad(missing, lo, hi, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


for access in (0.0, R_access / R):
    assert abs(mean_delay(access) - (access + 1 / 3)) < 1e-4

# Linear taper: radius 10 percent smaller at the contact, larger at the tip
radius = lambda p: a * (0.9 + 0.2 * p)
c_of = lambda p: line_constants(radius(p))[3]
r_of = lambda p: line_constants(radius(p))[0]
c_sum = quad(c_of, 0, 1)[0]
R_taper = H * quad(lambda p: r_of(p) * (quad(c_of, p, 1)[0] / c_sum)**2,
                   0, 1)[0]
mid = (np.arange(N) + 0.5) / N
z_taper = ladder_impedance(0.02 / tau, r_of(mid) * H / N, c_of(mid) * H / N)
assert abs(z_taper.real / R_taper - 1) < 1e-4

# Capacitance of the tip, taken as a flat disc
C_tip = pi * a**2 * eps0 / (t / kappa + screen / kappa_e)
beta = C_tip / C
tip_formula = lambda b: (1 / 3 + b + b * b) / (1 + b)**2
for b in (beta, 0.3):
    z_tip = ladder_impedance(0.02, cell, cell, b)
    assert abs(z_tip.real - tip_formula(b)) < 1e-4

# Sizes of the other neglected effects
outer = a + t
R_plate = plate_rho * H / (pi * ((outer + plate_thickness)**2 - outer**2))
radial_power = quad(lambda q: rho * (q / (2 * pi * a**2 * H))**2
                    * 2 * pi * q * H, 0, a, epsabs=0)[0]
inductance = const.mu_0 * H / (2 * pi) * (np.log(outer / a) + 0.25)
skin = np.sqrt(2 * rho / (omega * const.mu_0))
path = hbar * kF * mobility / qe
modulation = C * bias / (qe * n * pi * a**2 * H)
field = C * bias / (2 * pi * a * H * eps0 * kappa)
screen_drop = bias * C / Cs
curvature = ive(1, a / screen) / ive(0, a / screen) - 1
C_heavy = line_constants(a, screen / np.sqrt(1.2))[3] * H


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


print("Inputs (rough): radius", a * 1e9, "nm, height", round(H * 1e9), "nm")
print("Dielectric: thickness", t * 1e9, "nm, relative permittivity", kappa)
print(f"SnO2: n {n*1e-6:.1e} cm^-3, mobility {mobility*1e4:.0f} cm2/Vs")
print(f"SnO2: mass {mass/me:.2f} m_e, relative permittivity {kappa_e:.0f}")
print(f"Bias {bias} V, frequency {freq*1e-6:.0f} MHz, temperature {temp} K")
print(f"Loss tangent {tan_delta}, access resistance {R_access/1e3:.0f} kOhm")
print(f"Leakage density {leak_density*1e-4:.1e} A/cm2")
print(f"Plate: {plate_thickness*1e9:.0f} nm, {plate_rho*1e8:.0f} uOhm cm")
show("Ladder low-frequency Rs/R", low_ratio, "(no unit)", 6)
show("SnO2 resistivity", rho * 1e8, "uOhm cm")
show("Total electrode resistance R", R / 1e3, "kOhm")
show("R/3", R / 3e3, "kOhm")
show("Fermi energy", EF / qe, "eV")
show("Screening length", screen * 1e9, "nm")
show("Dielectric capacitance", Cd * 1e15, "fF")
show("Screening capacitance", Cs * 1e15, "fF")
show("Total capacitance C", C * 1e15, "fF")
show("RC", tau * 1e12, "ps")
show("omega RC at the chosen frequency", x0, "(no unit)")
show("Rs at the chosen frequency", Rs / 1e3, "kOhm", 6)
show("Largest deviation from linear current", 100 * profile_error, "% of I0")
for f in (1e9, 1e10, 1e11):
    value = R * line_impedance(2 * pi * f * tau).real / 1e3
    show(f"Rs at {f*1e-9:.0f} GHz", value, "kOhm")
show("High-frequency formula at 100 GHz",
     R / np.sqrt(4 * pi * 1e11 * tau) / 1e3, "kOhm")
show("Frequency where Rs is 1% below R/3", f_top * 1e-9, "GHz")
show("Frequency where dielectric loss equals R/3", f_loss * 1e-6, "MHz")
show("Frequency where leakage term equals R/3", f_leak * 1e-3, "kHz")
show("Dielectric loss resistance at chosen frequency", R_loss, "Ohm")
show("Total Rs with dielectric loss", R_lossy / 1e3, "kOhm")
show("Mean charge delay, electrode only", tau / 3 * 1e12, "ps")
show("Mean charge delay with access resistance",
     (R_access + R / 3) * C * 1e12, "ps")
show("Plate resistance", R_plate / 1e3, "kOhm")
show("Plate addition relative to R/3", 100 * R_plate / R, "%")
show("Rs of tapered pillar (radius 9 to 11 nm)", R_taper / 1e3, "kOhm")
show("Taper change of Rs", 100 * (3 * R_taper / R - 1), "%")
show("Tip capacitance / C", 100 * beta, "%")
show("Tip change of Rs", 100 * (3 * tip_formula(beta) - 1), "%")
show("Radial-current resistance", radial_power, "Ohm")
show("Inductive reactance at chosen frequency", omega * inductance, "Ohm")
show("Skin depth at chosen frequency", skin * 1e6, "um")
show("Carrier mean free path", path * 1e9, "nm")
show("Fermi energy / thermal energy", EF / (kB * temp), "(no unit)")
show(f"R change, 298 to 358 K (rough {temp_coeff:.0e} per K)",
     100 * temp_coeff * (temp - 298), "%")
show("Bias charge / mobile charge", 100 * modulation, "%")
show("Voltage across screening layer", screen_drop, "V")
show("Linear surface density change",
     150 * screen_drop * qe / EF, "%")
show("Curvature change of screening capacitance", 100 * curvature, "%")
show("C change for 20% larger mass", 100 * (C_heavy / C - 1), "%")
show("Largest dielectric field at the side wall", field * 1e-8, "MV/cm")
show("Rough breakdown field", breakdown * 1e-8, "MV/cm")
show("Leakage current", leak_current * 1e18, "aA")
print("finished without a failed check")
```

Output:

```
Inputs (rough): radius 10.0 nm, height 1000 nm
Dielectric: thickness 6.0 nm, relative permittivity 80.0
SnO2: n 5.0e+20 cm^-3, mobility 10 cm2/Vs
SnO2: mass 0.25 m_e, relative permittivity 10
Bias 0.5 V, frequency 100 MHz, temperature 358.0 K
Loss tangent 0.005, access resistance 30 kOhm
Leakage density 1.0e-07 A/cm2
Plate: 5 nm, 100 uOhm cm
Ladder low-frequency Rs/R: 0.333333 (no unit)
SnO2 resistivity: 1248 uOhm cm
Total electrode resistance R: 39.73 kOhm
R/3: 13.24 kOhm
Fermi energy: 0.9188 eV
Screening length: 0.8228 nm
Dielectric capacitance: 9.469 fF
Screening capacitance: 6.761 fF
Total capacitance C: 3.945 fF
RC: 156.7 ps
omega RC at the chosen frequency: 0.09848 (no unit)
Rs at the chosen frequency: 13.2441 kOhm
Largest deviation from linear current: 0.6317 % of I0
Rs at 1 GHz: 13.16 kOhm
Rs at 10 GHz: 9.096 kOhm
Rs at 100 GHz: 2.831 kOhm
High-frequency formula at 100 GHz: 2.831 kOhm
Frequency where Rs is 1% below R/3: 1.285 GHz
Frequency where dielectric loss equals R/3: 6.345 MHz
Frequency where leakage term equals R/3: 1.637 kHz
Dielectric loss resistance at chosen frequency: 840.4 Ohm
Total Rs with dielectric loss: 14.08 kOhm
Mean charge delay, electrode only: 52.25 ps
Mean charge delay with access resistance: 170.6 ps
Plate resistance: 1.721 kOhm
Plate addition relative to R/3: 4.33 %
Rs of tapered pillar (radius 9 to 11 nm): 15.39 kOhm
Taper change of Rs: 16.21 %
Tip capacitance / C: 0.4483 %
Tip change of Rs: 0.4483 %
Radial-current resistance: 0.4967 Ohm
Inductive reactance at chosen frequency: 9.048e-05 Ohm
Skin depth at chosen frequency: 177.8 um
Carrier mean free path: 1.616 nm
Fermi energy / thermal energy: 29.78 (no unit)
R change, 298 to 358 K (rough 5e-04 per K): 3 %
Bias charge / mobile charge: 7.837 %
Voltage across screening layer: 0.2917 V
Linear surface density change: 47.62 %
Curvature change of screening capacitance: -4.207 %
C change for 20% larger mass: 5.356 %
Largest dielectric field at the side wall: 0.4432 MV/cm
Rough breakdown field: 2 MV/cm
Leakage current: 62.83 aA
finished without a failed check
```
